# Transverse spin kicks from electrons polarized along the magnetization: verification in Python

```python
# RESULT UNDER TEST: an electron polarized along the magnetization axis z gives
# a ferromagnet zero mean transverse spin, but a mean-square kick
# (hbar^2/2)(1-cos phi) per transverse component, hence hbar^2/2 for uniformly
# random precession angle phi. The kick is the operator s_in - s_out.
# Spins are in units of hbar. J: spin of the magnet; chi: exchange phase between
# total spins J+1/2 and J-1/2; r, t: reflection and transmission amplitudes;
# overlap: Re(r_up* r_dn + t_up* t_dn); f: occupation of an incoming mode.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one2 = np.eye(2)
up = np.array([1, 0], complex)
down = np.array([0, 1], complex)


def mean(op, state):
    return np.vdot(state, op @ state).real


def kick(component, phi):
    u = expm(-1j * phi * sz)
    return component - u.conj().T @ component @ u


# --- one electron, fixed magnetization ---
for phi in (0.4, 1.7, 3.0, 5.1):
    for comp in (sx, sy):
        d = kick(comp, phi)
        assert abs(mean(d, up)) < 1e-12
        assert abs(mean(d @ d, up) - (1 - np.cos(phi)) / 2) < 1e-12
        assert np.allclose(d @ d, np.sin(phi / 2) ** 2 * one2)
    assert np.allclose(kick(sx, phi), sx * (1 - np.cos(phi)) + sy * np.sin(phi))
    # projective measurement of sx before and after the precession
    values, vectors = np.linalg.eigh(sx)
    u = expm(-1j * phi * sz)
    two_point = 0.0
    for a in range(2):
        for b in range(2):
            p_a = abs(np.vdot(vectors[:, a], up)) ** 2
            p_b = abs(np.vdot(vectors[:, b], u @ vectors[:, a])) ** 2
            two_point += p_a * p_b * (values[a] - values[b]) ** 2
    assert abs(two_point - (1 - np.cos(phi)) / 2) < 1e-12


def phase_average(comp):
    def integrand(phi):
        d = kick(comp, phi)
        return mean(d @ d, up) / (2 * np.pi)
    return quad(integrand, 0, 2 * np.pi)[0]


kick_x, kick_y = phase_average(sx), phase_average(sy)
assert abs(kick_x - 0.5) < 1e-10 and abs(kick_y - 0.5) < 1e-10

# mean squares of two electrons with different angles add
d_two = np.kron(kick(sx, 0.8), one2) + np.kron(one2, kick(sx, 2.3))
expected = (1 - np.cos(0.8)) / 2 + (1 - np.cos(2.3)) / 2
assert abs(mean(d_two @ d_two, np.kron(up, up)) - expected) < 1e-12


# --- magnet treated as a quantum spin J ---
def magnet_operators(j):
    m = j - np.arange(int(2 * j + 1))
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)


def exchange_projectors(j):
    jx, jy, jz = magnet_operators(j)
    coupling = np.kron(jx, sx) + np.kron(jy, sy) + np.kron(jz, sz)
    identity = np.eye(len(coupling))
    p_plus = (coupling + identity * (j + 1) / 2) / (j + 0.5)
    return p_plus, identity - p_plus


for j in (1.5, 6):
    for chi in (1.1, 2.6):
        jx, jy, jz = magnet_operators(j)
        p_plus, p_minus = exchange_projectors(j)
        u = p_plus + np.exp(-1j * chi) * p_minus
        assert np.allclose(u.conj().T @ u, np.eye(len(u)))
        x0 = np.kron(jx, one2)
        x1 = u.conj().T @ x0 @ u
        d = x1 - x0
        top = np.eye(len(jz))[0]
        aligned, opposite = np.kron(top, up), np.kron(top, down)
        c = 1 - np.cos(chi)
        square = mean(d @ d, aligned)
        assert abs(square - 0.5 * 2 * j / (2 * j + 1) * c) < 1e-10
        assert abs(mean(x1 @ x1 - x0 @ x0, aligned)) < 1e-10
        assert abs(mean(x0 @ d + d @ x0, aligned) + square) < 1e-10
        growth = mean(x1 @ x1 - x0 @ x0, opposite)
        formula = 2 * j * (2 * j - 1) / (2 * j + 1) ** 2 * c
        assert abs(growth - formula) < 1e-10

# damping of a tilted magnet by aligned electrons with random phases;
# the formula is the large-J limit, so a relative error of order 1/J is allowed
j_test, tilt = 20, 0.2
jx, jy, jz = magnet_operators(j_test)
p_plus, p_minus = exchange_projectors(j_test)
tilted = np.kron(expm(-1j * tilt * jy)[:, 0], up)
x0 = np.kron(jx, one2)
drift = 0.0
for chi in 2 * np.pi * np.arange(4) / 4:
    out = (p_plus + np.exp(-1j * chi) * p_minus) @ tilted
    drift += (mean(x0, out) - mean(x0, tilted)) / 4
drift_limit = -0.5 * np.sin(tilt) * np.cos(tilt)
assert abs(drift / drift_limit - 1) < 1 / j_test

# --- device input: rough typical values of an all-metal spin-valve pillar ---
thickness, diameter = 3.0, 100.0            # nm
magnetization = 1.4e6                       # A/m
current, duration = 1e-3, 1e-10             # A, s
fermi_ev, splitting_ev = 7.0, 2.0           # eV
temperature = 300.0                         # K
polarization, flip_length = 0.4, 40.0       # -, nm


def wave_number(energy_ev):                 # 1/nm
    return np.sqrt(2 * const.m_e * energy_ev * const.e) / const.hbar * 1e-9


k_up = wave_number(fermi_ev)
k_dn = wave_number(fermi_ev - splitting_ev)


def slab(q2, d):
    """Amplitudes at the slab faces; majority band matched to the spacer."""
    k = np.sqrt(k_up ** 2 - q2)
    kappa = np.sqrt(k_dn ** 2 - q2 + 0j)
    s, c = np.sin(kappa * d), np.cos(kappa * d)
    t_dn = 1 / (c - 0.5j * (k / kappa + kappa / k) * s)
    r_dn = 0.5j * (kappa / k - k / kappa) * s * t_dn
    return np.exp(1j * k * d), t_dn, r_dn


def fock_variance(one_body, filling):
    """Variance of a one-body operator in a product state of four modes."""
    lower, parity = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
    modes = []
    for n in range(4):
        op = np.eye(1)
        for i in range(4):
            op = np.kron(op, parity if i < n else lower if i == n else one2)
        modes.append(op)
    rho = np.eye(1)
    for f in filling:
        rho = np.kron(rho, np.diag([1 - f, f]))
    total = sum(one_body[a, b] * modes[a].T @ modes[b]
                for a in range(4) for b in range(4))
    return (np.trace(rho @ total @ total) - np.trace(rho @ total) ** 2).real


def scattering_kick(s_up, s_dn):
    s = np.kron(s_up, np.diag([1, 0])) + np.kron(s_dn, np.diag([0, 1]))
    assert np.allclose(s.conj().T @ s, np.eye(4))
    spin = np.kron(one2, sx)
    return spin - s.conj().T @ spin @ s


# one propagating and one evanescent minority channel
for fraction in (0.3, 0.9):
    q2 = fraction * k_up ** 2
    t_up, t_dn, r_dn = slab(q2, thickness)
    k = np.sqrt(k_up ** 2 - q2)
    generator = np.array([[0, 1], [-(k_dn ** 2 - q2), 0]])
    psi, slope = expm(-generator * thickness) @ np.array([1, 1j * k])
    incoming = (psi + slope / (1j * k)) / 2
    reflected = (psi - slope / (1j * k)) / 2
    assert abs(t_dn - 1 / incoming) < 1e-8
    assert abs(r_dn - reflected / incoming) < 1e-8
    d = scattering_kick(np.array([[0, t_up], [t_up, 0]]),
                        np.array([[r_dn, t_dn], [t_dn, r_dn]]))
    overlap = (np.conj(t_up) * t_dn).real
    left_up = np.array([1, 0, 0, 0], complex)
    assert abs(mean(d, left_up)) < 1e-10
    assert abs(mean(d @ d, left_up) - (1 - overlap) / 2) < 1e-8
    assert abs(fock_variance(d, [1, 0, 0, 0]) - (1 - overlap) / 2) < 1e-8
    f = 0.3
    thermal = 4 * (1 - overlap) / 2 * f * (1 - f)
    assert abs(fock_variance(d, [f] * 4) - thermal) < 1e-8

# partial polarization with pure transmission and precession angle phi
phi = 1.9
flip = np.array([[0, 1], [1, 0]])
d = scattering_kick(flip * np.exp(-0.5j * phi), flip * np.exp(0.5j * phi))
f_dn = (1 - polarization) / (1 + polarization)
per_electron = fock_variance(d, [1, f_dn, 0, 0]) / (1 + f_dn)
assert abs(per_electron - polarization * (1 - np.cos(phi)) / 2) < 1e-10
assert abs(fock_variance(d, [1, 1, 0, 0])) < 1e-10


# --- averages over transverse channels (uniform in q^2) ---
def phase_mean(d, n=200000):
    q2 = (np.arange(n) + 0.5) / n * k_dn ** 2
    angle = (np.sqrt(k_up ** 2 - q2) - np.sqrt(k_dn ** 2 - q2)) * d
    return np.mean(np.exp(1j * angle))


def overlap_mean(d, n=200000):
    q2 = (np.arange(n) + 0.5) / n * k_up ** 2
    t_up, t_dn, r_dn = slab(q2, d)
    return np.mean((np.conj(t_up) * t_dn).real)


phase_vector = phase_mean(thickness)
thick_vector = phase_mean(10 * thickness)
assert abs(thick_vector) < 0.5 * abs(phase_vector)
overlap_device = overlap_mean(thickness)
grid_shift = abs(overlap_device - overlap_mean(thickness, 100000))
assert grid_shift < 1e-4
kick_precession = (1 - phase_vector.real) / 2
kick_device = (1 - overlap_device) / 2
angle_min = (k_up - k_dn) * thickness
angle_max = np.sqrt(k_up ** 2 - k_dn ** 2) * thickness
evanescent = 1 - (k_dn / k_up) ** 2

# --- accumulated noise and neglected effects ---
area = np.pi * diameter ** 2 / 4            # nm^2
mu_b = const.physical_constants['Bohr magneton'][0]
magnet_spin = magnetization * area * thickness * 1e-27 / (2 * mu_b)
electrons = current * duration / const.e
impulse_ideal = np.sqrt(electrons * kick_x)
impulse_device = np.sqrt(electrons * kick_device)
zero_point_angle = 1 / np.sqrt(2 * magnet_spin)

channels = k_up ** 2 * area / (4 * np.pi)
side = np.sqrt(area)
n_max = int(k_up * side / (2 * np.pi)) + 2
grid = np.arange(-n_max, n_max + 1) * 2 * np.pi / side
counted = np.sum(grid[:, None] ** 2 + grid[None, :] ** 2 < k_up ** 2)
assert abs(counted / channels - 1) < 0.01


def fermi(x):
    return 1 / (1 + np.exp(x))


for bias in (0.01, 0.7, 5.0):
    def pair_noise(x):
        a, b = fermi(x - bias), fermi(x)
        return a * (1 - b) + b * (1 - a)
    integral = quad(pair_noise, -40, 45, limit=200)[0]
    assert abs(integral - bias / np.tanh(bias / 2)) < 1e-7
assert abs(quad(lambda x: fermi(x) * (1 - fermi(x)), -40, 40)[0] - 1) < 1e-8

kt = const.k * temperature
spin_bias = current / const.e * const.h / channels
thermal_events = 4 * channels * kt / const.h * duration
thermal_angle = np.sqrt(thermal_events * kick_device) / magnet_spin
half_ratio = spin_bias / (2 * kt)
bias_part = 1 / np.tanh(half_ratio) - 1 / half_ratio

print("ONE ELECTRON, UNIFORM RANDOM ANGLE")
print(f"mean-square kick, x: {kick_x:.6f} hbar^2")
print(f"mean-square kick, y: {kick_y:.6f} hbar^2")
print(f"rms kick per component: {np.sqrt(kick_x):.4f} hbar")
print(f"tilted magnet test: J = {j_test}, tilt = {tilt} rad")
print(f"mean transfer, computed: {drift:.5f} hbar")
print(f"mean transfer, large-J formula: {drift_limit:.5f} hbar")
print("DEVICE INPUT (rough typical values)")
print(f"free-layer thickness: {thickness:.1f} nm")
print(f"diameter: {diameter:.0f} nm")
print(f"magnetization: {magnetization / 1e6:.1f} MA/m")
print(f"current: {current * 1e3:.1f} mA")
print(f"duration: {duration * 1e9:.1f} ns")
print(f"Fermi energy: {fermi_ev:.1f} eV")
print(f"exchange splitting: {splitting_ev:.1f} eV")
print("PRECESSION IN THE FREE LAYER")
print(f"majority wave number: {k_up:.3f} 1/nm")
print(f"minority wave number: {k_dn:.3f} 1/nm")
print(f"smallest precession angle: {angle_min:.2f} rad")
print(f"largest precession angle: {angle_max:.2f} rad")
print(f"mean cos(phi): {phase_vector.real:.4f}")
print(f"|mean exp(i phi)|: {abs(phase_vector):.4f}")
print(f"|mean exp(i phi)|, {10 * thickness:.0f} nm: {abs(thick_vector):.4f}")
print(f"kick, precession only: {kick_precession:.4f} hbar^2")
print(f"evanescent minority share: {evanescent:.4f}")
print(f"mean overlap with reflection: {overlap_device:.4f}")
print(f"kick with reflection: {kick_device:.4f} hbar^2")
print(f"overlap shift on halving grid: {grid_shift:.1e}")
print("ACCUMULATED NOISE, COLD FULLY POLARIZED STREAM, FIXED MAGNETIZATION")
print(f"spin of free layer J: {magnet_spin:.4e}")
print(f"electrons in the pulse: {electrons:.4e}")
print(f"rms impulse, hbar^2/2 law: {impulse_ideal:.1f} hbar")
print(f"rms impulse, with reflection: {impulse_device:.1f} hbar")
print(f"equivalent angle, hbar^2/2 law: {impulse_ideal / magnet_spin * 1e3:.4f} mrad")
print(f"equivalent angle, with reflection: {impulse_device / magnet_spin * 1e3:.4f} mrad")
print(f"zero-point angle, isotropic magnet: {zero_point_angle * 1e3:.4f} mrad")
print("NEGLECTED EFFECTS")
print(f"finite-J reduction 1/(2J+1): {1 / (2 * magnet_spin + 1):.2e}")
print(f"assumed real polarization: {polarization:.2f}")
print(f"kick at that polarization, without reflection: {polarization * kick_x:.3f} hbar^2")
print(f"assumed spin-flip length: {flip_length:.0f} nm")
print(f"spin-flip chance in layer, normal incidence: {1 - np.exp(-thickness / flip_length):.3f}")
print(f"transverse channels: {channels:.4e}")
print(f"spin bias of stream: {spin_bias / const.e * 1e3:.4f} meV")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal energy: {kt / const.e * 1e3:.2f} meV")
print(f"thermal/cold-stream noise power: {thermal_events / electrons:.1f}")
print(f"thermal equivalent angle, electron noise only: {thermal_angle * 1e3:.3f} mrad")
print(f"cold noise still added by bias: {bias_part:.2e}")
print(f"temperature where bias = 2kT: {spin_bias / (2 * const.k):.3f} K")
print("OK")
```

Output:

```
ONE ELECTRON, UNIFORM RANDOM ANGLE
mean-square kick, x: 0.500000 hbar^2
mean-square kick, y: 0.500000 hbar^2
rms kick per component: 0.7071 hbar
tilted magnet test: J = 20, tilt = 0.2 rad
mean transfer, computed: -0.09507 hbar
mean transfer, large-J formula: -0.09735 hbar
DEVICE INPUT (rough typical values)
free-layer thickness: 3.0 nm
diameter: 100 nm
magnetization: 1.4 MA/m
current: 1.0 mA
duration: 0.1 ns
Fermi energy: 7.0 eV
exchange splitting: 2.0 eV
PRECESSION IN THE FREE LAYER
majority wave number: 13.555 1/nm
minority wave number: 11.456 1/nm
smallest precession angle: 6.30 rad
largest precession angle: 21.74 rad
mean cos(phi): 0.1277
|mean exp(i phi)|: 0.3300
|mean exp(i phi)|, 30 nm: 0.0375
kick, precession only: 0.4361 hbar^2
evanescent minority share: 0.2857
mean overlap with reflection: 0.0904
kick with reflection: 0.4548 hbar^2
overlap shift on halving grid: 6.1e-13
ACCUMULATED NOISE, COLD FULLY POLARIZED STREAM, FIXED MAGNETIZATION
spin of free layer J: 1.7784e+06
electrons in the pulse: 6.2415e+05
rms impulse, hbar^2/2 law: 558.6 hbar
rms impulse, with reflection: 532.8 hbar
equivalent angle, hbar^2/2 law: 0.3141 mrad
equivalent angle, with reflection: 0.2996 mrad
zero-point angle, isotropic magnet: 0.5302 mrad
NEGLECTED EFFECTS
finite-J reduction 1/(2J+1): 2.81e-07
assumed real polarization: 0.40
kick at that polarization, without reflection: 0.200 hbar^2
assumed spin-flip length: 40 nm
spin-flip chance in layer, normal incidence: 0.072
transverse channels: 1.1483e+05
spin bias of stream: 0.2248 meV
temperature of use: 300 K
thermal energy: 25.85 meV
thermal/cold-stream noise power: 460.0
thermal equivalent angle, electron noise only: 6.425 mrad
cold noise still added by bias: 1.45e-03
temperature where bias = 2kT: 1.304 K
OK
```
